\section{Commensurate--incommensurate transition of a quantum Hall bilayer in a parallel field}

\subsection{Premises and conventions}

Two electron layers of zero thickness lie at $z=\pm d/2$ in a medium of relative permittivity $\epsilon_r$. The upper layer is labelled $\uparrow$ and the lower one $\downarrow$. We use SI units, and the electron charge is $-e$ with $e>0$. The magnetic field is $\mathbf{B}=(0,B_\parallel,B_\perp)$, with $B_\perp>0$ held fixed and $B_\parallel\ge 0$ variable. The tilt angle from the normal is given by $\tan\theta=B_\parallel/B_\perp$. We define
\begin{equation}
\ell=\sqrt{\frac{\hbar}{eB_\perp}},\qquad
E_C=\frac{e^2}{4\pi\epsilon_0\epsilon_r\ell},\qquad
a=\frac{d}{\ell},\qquad
Q=\frac{eB_\parallel d}{\hbar}=\frac{d}{\ell^2}\tan\theta .
\label{eq:defs}
\end{equation}
The derivation rests on five premises.
\begin{enumerate}
\item[(i)] The electrons are spin polarised and confined to the lowest Landau level. The total filling factor is one, so the total density is $1/(2\pi\ell^2)$.
\item[(ii)] Tunnelling conserves the position in the plane and has the amplitude $-\Delta_{\rm SAS}/2$, where $\Delta_{\rm SAS}>0$ is the splitting of the symmetric and antisymmetric states at $B_\parallel=0$.
\item[(iii)] The temperature is zero and the state is treated in mean field. It is a Slater determinant in which each orbital is shared equally between the layers, with a relative phase $\phi$ that is smooth, free of vortices and chosen to minimise the energy.
\item[(iv)] The phase varies slowly on the scale $\ell$, and $Q\ell\ll1$. Each term of the energy is kept to its leading order in these small quantities.
\item[(v)] The sample has the area $L_xL_y$, and energies per area are taken in the limit of large $L_x$ and $L_y$. The phase is free at the edges, so its net winding along $x$ is not constrained.
\end{enumerate}

\subsection{The energy functional}

We choose the gauge $\mathbf{A}=(0,B_\perp x,-B_\parallel x)$. Its in-plane components do not contain $B_\parallel$, so both layers have the same orbitals,
\begin{equation}
\psi_X(\mathbf{r})=\frac{e^{-iXy/\ell^2}\,e^{-(x-X)^2/2\ell^2}}{(\sqrt{\pi}\,\ell L_y)^{1/2}},
\qquad
\sum_X\;\to\;\frac{L_y}{2\pi\ell^2}\int dX .
\end{equation}
A Gaussian integration gives the two matrix elements that are needed:
\begin{equation}
\langle X|e^{iQx}|X\rangle=e^{iQX}e^{-Q^2\ell^2/4},\qquad
\bigl|\langle X'|e^{i\mathbf{q}\cdot\mathbf{r}}|X\rangle\bigr|^2
=e^{-q^2\ell^2/2}\,\delta_{X',\,X-q_y\ell^2}.
\label{eq:elements}
\end{equation}
For a phase that depends on $x$, the state of premise (iii) is
\begin{equation}
|\Phi\rangle=\prod_X\frac{e^{i\phi(X)}c^\dagger_{X\uparrow}+c^\dagger_{X\downarrow}}{\sqrt2}\,|0\rangle ,
\qquad
\langle c^\dagger_{X\uparrow}c_{X'\downarrow}\rangle=\tfrac12e^{-i\phi(X)}\delta_{XX'} .
\label{eq:state}
\end{equation}
Within either layer the density matrix is $\tfrac12\delta_{XX'}$. The kinetic, Zeeman, Hartree and intralayer exchange energies are therefore independent of $\phi$. The two terms that depend on $\phi$ are tunnelling and interlayer exchange.

An electron that passes from the lower to the upper layer acquires the Peierls factor $\exp[-(ie/\hbar)\int A_z\,dz]=e^{iQx}$. With the field operators $\Psi_\uparrow$ and $\Psi_\downarrow$ of the layers, the tunnelling Hamiltonian is
\begin{equation}
H_T=-\frac{\Delta_{\rm SAS}}{2}\int d^2r\,
\bigl[e^{iQx}\Psi^\dagger_\uparrow\Psi_\downarrow+\text{h.c.}\bigr].
\end{equation}
Equations~\eqref{eq:elements} and \eqref{eq:state} give its expectation value,
\begin{equation}
\langle H_T\rangle=-t\,e^{-Q^2\ell^2/4}\,L_y\int dX\,\cos[\phi(X)-QX],
\qquad
t=\frac{\Delta_{\rm SAS}}{4\pi\ell^2}.
\label{eq:tunnel}
\end{equation}
Thus $t$ is an energy per area. By premise (iv) the Gaussian factor is replaced by one.

The Coulomb interaction between the layers has the Fourier transform $V(q)=2\pi E_C\ell\,e^{-qd}/q$. By Wick's theorem its exchange energy is a sum over pairs $X,X'$ of the product $-\langle c^\dagger_{X\uparrow}c_{X\downarrow}\rangle\langle c^\dagger_{X'\downarrow}c_{X'\uparrow}\rangle=-\tfrac14e^{i[\phi(X')-\phi(X)]}$ and the exchange integral of the two orbitals. The imaginary parts cancel when $X$ and $X'$ are interchanged, and Eq.~\eqref{eq:elements} gives
\begin{equation}
\mathcal{E}_{\rm ex}=-\frac14\sum_X\int\frac{d^2q}{(2\pi)^2}\,
V(q)\,e^{-q^2\ell^2/2}\cos\bigl[\phi(X-q_y\ell^2)-\phi(X)\bigr].
\label{eq:exchange}
\end{equation}
For a spiral $\phi=pX$, the angular integral yields the Bessel function $J_0$. With $u=q\ell$, the cost per area relative to a uniform phase is
\begin{equation}
s(p)=\frac{E_C}{8\pi\ell^2}\int_0^\infty du\;e^{-u^2/2-au}\,\bigl[1-J_0(p\ell u)\bigr].
\label{eq:spiral}
\end{equation}
For a general slowly varying phase, the cosine in Eq.~\eqref{eq:exchange} becomes $1-\tfrac12q_y^2\ell^4\phi'^2$, where the prime denotes the derivative along $x$. The angular average replaces $q_y^2$ by $q^2/2$. The cost per area is then $\tfrac12\rho_E\phi'^2$, with the stiffness
\begin{equation}
\rho_E=\frac{\ell^2}{32\pi^2}\int_0^\infty dq\,q^3V(q)\,e^{-q^2\ell^2/2}
=\frac{E_C}{16\pi}\,I_2(a),
\label{eq:rho}
\end{equation}
where $I_j(a)=\int_0^\infty du\,u^je^{-u^2/2-au}$. Completing the square in the exponent gives $I_0$. Integration by parts gives $dI_0/da=aI_0-1$, and $I_2=d^2I_0/da^2$. Hence
\begin{equation}
I_0=\sqrt{\frac{\pi}{2}}\;e^{a^2/2}\,\mathrm{erfc}\Bigl(\frac{a}{\sqrt2}\Bigr),
\qquad
I_2=(1+a^2)I_0-a .
\label{eq:I2}
\end{equation}

The interaction is isotropic in the plane, so a gradient along $y$ has the same stiffness. Adding the two terms and dropping a constant, we obtain the Pokrovsky--Talapov functional
\begin{equation}
\mathcal{E}[\phi]=\int d^2r\,\Bigl[\frac{\rho_E}{2}(\nabla\phi)^2-t\cos(\phi-Qx)\Bigr].
\label{eq:PT}
\end{equation}
The first term is least for a uniform phase and the second for the commensurate state $\phi=Qx$, whose energy per area is $\tfrac12\rho_EQ^2-t$. The ratio of the coefficients defines the length
\begin{equation}
\lambda=\sqrt{\rho_E/t}.
\end{equation}

\subsection{A lower bound on the energy}

Let $\chi=Qx-\phi$ be the lag of the phase behind the commensurate state. The term $(\partial_y\chi)^2$ is non-negative, and the rest of Eq.~\eqref{eq:PT} is a sum of identical functionals, one for each line of constant $y$. A minimum is therefore reached with $\chi=\chi(x)$. The energy density measured from the commensurate state is
\begin{equation}
f=\frac{\rho_E}{2}\chi'^2-\rho_EQ\chi'+t(1-\cos\chi).
\label{eq:f}
\end{equation}
An overbar will denote the average over $x$. We define the winding density
\begin{equation}
n_s=\frac{\chi(L_x)-\chi(0)}{2\pi L_x}=\frac{\overline{\chi'}}{2\pi}.
\end{equation}
The term of Eq.~\eqref{eq:f} that contains $Q$ is a total derivative with the average $-2\pi\rho_EQn_s$. It drops out of the Euler--Lagrange equation $\lambda^2\chi''=\sin\chi$, but it decides which solution has the lowest energy.

To find that solution, we introduce for a parameter $0<m\le1$ the periodic function
\begin{equation}
G_m(\chi)=\frac{2}{\lambda\sqrt m}\sqrt{1-m\cos^2(\chi/2)} .
\end{equation}
It satisfies $\tfrac12\rho_EG_m^2=t(1-\cos\chi)+2t(1-m)/m$. Completing the square in Eq.~\eqref{eq:f} therefore gives, for any $\chi(x)$ and any $m$,
\begin{equation}
f=\frac{\rho_E}{2}(\chi'-G_m)^2+\rho_E(G_m-Q)\chi'-2t\,\frac{1-m}{m}.
\label{eq:square}
\end{equation}
We write the complete elliptic integrals in terms of the parameter $m$, the square of the modulus:
\begin{equation}
\mathsf{K}(m)=\int_0^{\pi/2}\frac{dv}{\sqrt{1-m\sin^2v}},\qquad
\mathsf{E}(m)=\int_0^{\pi/2}dv\,\sqrt{1-m\sin^2v}.
\end{equation}
The substitution $\chi=\pi+2v$ gives the mean of $G_m$ over one period of $\chi$,
\begin{equation}
Q_m\equiv\frac{1}{2\pi}\int_0^{2\pi}G_m\,d\chi=\frac{4}{\pi\lambda}\,\frac{\mathsf{E}(m)}{\sqrt m}.
\label{eq:Qm}
\end{equation}
From $d\mathsf{E}/dm=(\mathsf{E}-\mathsf{K})/2m$ it follows that
\begin{equation}
\frac{dQ_m}{dm}=-\frac{2}{\pi\lambda}\,\frac{\mathsf{K}(m)}{m^{3/2}}<0 .
\label{eq:dQm}
\end{equation}
Since $\mathsf{E}(0)=\pi/2$ and $\mathsf{E}(1)=1$, the quantity $Q_m$ falls monotonically from infinity at $m\to0$ to $Q_1=4/(\pi\lambda)$ at $m=1$.

The integral $\int G_m\chi'\,dx=\int G_m\,d\chi$ equals $2\pi n_sL_xQ_m$, plus a bounded remainder from the last incomplete period. By premise (v) the remainder does not contribute to the average. The square in Eq.~\eqref{eq:square} is non-negative, so
\begin{equation}
\bar f\;\ge\;2\pi\rho_E\,n_s\,(Q_m-Q)-2t\,\frac{1-m}{m}.
\label{eq:bound}
\end{equation}
This holds for every configuration and every $m$, and it becomes an equality when $\chi'=G_m(\chi)$.

\subsection{The critical field}

Take $m=1$ and $Q<Q_1$. For $n_s\ge0$, Eq.~\eqref{eq:bound} gives $\bar f\ge2\pi\rho_En_s(Q_1-Q)\ge0$. For $n_s<0$, each of the three terms of Eq.~\eqref{eq:f} has a non-negative average, and that of the first is positive. The commensurate state, which has $\bar f=0$, is therefore a ground state, and any nonzero winding density raises the energy.

For $m=1$ and $0<\chi<2\pi$, the condition of equality reads $\chi'=(2/\lambda)\sin(\chi/2)$. Separation of variables gives $\ln\tan(\chi/4)=(x-x_0)/\lambda$, that is,
\begin{equation}
\chi(x)=4\arctan e^{(x-x_0)/\lambda}.
\end{equation}
This soliton is a wall parallel to the in-plane field, with a width of order $\lambda$, across which $\phi$ slips by $2\pi$ against $Qx$. Its energy per unit length follows from Eq.~\eqref{eq:square}, in which the first and last terms now vanish:
\begin{equation}
\sigma=\rho_E\int_0^{2\pi}(G_1-Q)\,d\chi=8\sqrt{\rho_Et}-2\pi\rho_EQ=2\pi\rho_E(Q_1-Q).
\label{eq:sigma}
\end{equation}
For $Q>Q_1$ this energy is negative, and the commensurate state lowers its energy by admitting solitons. The transition thus lies at $Q_c=Q_1$. With Eq.~\eqref{eq:defs},
\begin{equation}
Q_c=\frac{4}{\pi}\sqrt{\frac{t}{\rho_E}},\qquad
\tan\theta_c=\frac{Q_c\ell^2}{d}.
\label{eq:Qc}
\end{equation}
Inserting $t$ from Eq.~\eqref{eq:tunnel} and $\rho_E$ from Eq.~\eqref{eq:rho} gives
\begin{equation}
\tan\theta_c=\frac{8}{\pi a}\sqrt{\frac{\Delta_{\rm SAS}}{E_C\,I_2(a)}} .
\label{eq:angle}
\end{equation}
At the transition both $1/Q_c$ and the soliton width are of order $\lambda$. Premise (iv) then amounts to the condition
\begin{equation}
\frac{\ell^2}{\lambda^2}=\frac{\Delta_{\rm SAS}}{4\pi\rho_E}\ll1 .
\label{eq:valid}
\end{equation}

\subsection{The soliton lattice}

For $Q>Q_c$, Eq.~\eqref{eq:dQm} shows that there is a unique $m<1$ with $Q_m=Q$. For this $m$ the term in $n_s$ disappears from Eq.~\eqref{eq:bound}, so the bound is the same for all configurations. The solution of $\chi'=G_m(\chi)$ attains it and is therefore a ground state. With $\chi=\pi+2v$ the equation becomes $v'=\sqrt{1-m\sin^2v}/(\lambda\sqrt m)$, which defines the Jacobi amplitude:
\begin{equation}
\chi(x)=\pi+2\,\mathrm{am}\Bigl(\frac{x-x_0}{\lambda\sqrt m}\,\Big|\,m\Bigr).
\end{equation}
The lag grows by $2\pi$ over each distance $L=\int_0^{2\pi}d\chi/G_m$, so the state is a lattice of solitons with the density $n_s=1/L$. Its position $x_0$ is arbitrary. The field, the spacing and the energy are given parametrically by
\begin{equation}
\frac{Q}{Q_c}=\frac{\mathsf{E}(m)}{\sqrt m},\qquad
L=2\lambda\sqrt m\,\mathsf{K}(m),\qquad
\bar f=-2t\,\frac{1-m}{m}.
\label{eq:lattice}
\end{equation}
Dividing $d\bar f/dm=2t/m^2$ by Eq.~\eqref{eq:dQm} and using $t\lambda^2=\rho_E$, we find $d\bar f/dQ=-2\pi\rho_En_s$. The ground-state energy per area is $w=\tfrac12\rho_EQ^2-t+\bar f$. It contributes to the in-plane magnetic moment per area the amount
\begin{equation}
M=-\frac{\partial w}{\partial B_\parallel}=-\frac{ed}{\hbar}\,\rho_E\,(Q-2\pi n_s),
\label{eq:M}
\end{equation}
which also holds below $Q_c$, with $n_s=0$.

\subsection{Soliton density near and far from the transition}

Put $\delta=Q/Q_c-1$, $m_1=1-m$ and $\Lambda=\ln(4/\sqrt{m_1})$. For $m_1\to0$ the elliptic integrals have the expansions
\begin{equation}
\mathsf{K}=\Lambda+O(m_1\Lambda),\qquad
\mathsf{E}=1+\frac{m_1}{2}\Bigl(\Lambda-\frac12\Bigr)+O(m_1^2\Lambda).
\end{equation}
With $m^{-1/2}=1+m_1/2+O(m_1^2)$, Eq.~\eqref{eq:lattice} gives $\delta\simeq\tfrac12m_1(\Lambda+\tfrac12)$ and $L/\lambda\simeq2\Lambda$. The second relation means $m_1\simeq16e^{-L/\lambda}$, and inserting it in the first yields
\begin{equation}
\delta\simeq4\Bigl(1+\frac{L}{\lambda}\Bigr)e^{-L/\lambda},
\label{eq:dilute}
\end{equation}
with a relative error of order $m_1\Lambda$. Taking the logarithm and iterating once, we obtain
\begin{equation}
\frac{L}{\lambda}=\ln\frac1\delta+\ln\Bigl(4\ln\frac1\delta\Bigr)+o(1).
\label{eq:loglog}
\end{equation}
The ratio of the second term to the first tends to zero as $\delta\to0$. The mean-field soliton density therefore rises as
\begin{equation}
n_s\simeq\frac{1}{\lambda\,\ln[Q_c/(Q-Q_c)]},\qquad Q\to Q_c^+ .
\label{eq:density}
\end{equation}
Since $n_s\to0$ at $Q_c$, the moment \eqref{eq:M} is continuous, and so is the transition. Since $n_s/\delta\to\infty$, the moment has an infinite slope on the incommensurate side.

The logarithm reflects the interaction of the solitons. The energy per soliton and unit length is $\bar fL\simeq-32tLe^{-L/\lambda}$, while Eq.~\eqref{eq:sigma} gives $\sigma=-8\rho_E\delta/\lambda$ for an isolated one. By Eq.~\eqref{eq:dilute} the difference is
\begin{equation}
\bar fL-\sigma\simeq\frac{32\rho_E}{\lambda}\,e^{-L/\lambda}>0 .
\end{equation}
A gain linear in $\delta$ is thus balanced against a repulsion that decays exponentially with the spacing.

The opposite limit $Q\lambda\gg1$, still with $Q\ell\ll1$, corresponds to $m\simeq4/(Q\lambda)^2\to0$. Here $2\mathsf{K}/\pi=1+m/4+9m^2/64+\dots$ and $2\mathsf{E}/\pi=1-m/4-3m^2/64-\dots$. Equation~\eqref{eq:lattice} gives $2\pi n_s/Q=\pi^2/(4\mathsf{K}\mathsf{E})\simeq1-m^2/32$ and $w\simeq-tm/16$, so that
\begin{equation}
2\pi n_s\simeq Q\Bigl[1-\frac{1}{2(Q\lambda)^4}\Bigr],\qquad
w\simeq-\frac{t}{4(Q\lambda)^2}.
\end{equation}
The mean gradient $\overline{\phi'}=Q-2\pi n_s$ and the energy both tend to zero, their values for a uniform phase.

\subsection{Numerical illustration}

Consider a model of a GaAs double well with $\Delta_{\rm SAS}/k_B=8$~K. We assume a layer separation $d=10$~nm and a perpendicular field $B_\perp=8$~T, with the density set to total filling one. For the permittivity we take the compiled static value for GaAs, $\epsilon_r=12.87$ (Rakita 2019), which is listed for room temperature and which we assume to hold at zero temperature. The results are those of this model.

Equation~\eqref{eq:defs} gives $\ell=9.07$~nm, $a=1.10$ and $E_C/k_B=143$~K. Equations~\eqref{eq:I2}, \eqref{eq:rho} and \eqref{eq:tunnel} give $I_2=0.275$, $\rho_E/k_B=0.784$~K and $t\ell^2/k_B=0.637$~K, so that $\lambda=10.1$~nm. From Eq.~\eqref{eq:Qc},
\begin{equation}
Q_c\ell=1.15,\qquad \tan\theta_c=1.04,\qquad \theta_c=46.1^\circ ,
\end{equation}
which corresponds to a parallel field of $8.32$~T. Above this field the soliton spacing takes the following values.
\begin{center}
\begin{tabular}{ccccc}
\hline
$\delta$ & $L/\lambda$, Eq.~\eqref{eq:lattice} & $L/\lambda$, Eq.~\eqref{eq:dilute} & $\ln(1/\delta)$ & $L$ (nm), Eq.~\eqref{eq:lattice}\\
\hline
0.0001 & 13.3 & 13.3 & 9.21 & 133 \\
0.001 & 10.8 & 10.8 & 6.91 & 108 \\
0.01 & 8.20 & 8.21 & 4.61 & 82.6 \\
0.1 & 5.51 & 5.57 & 2.30 & 55.5 \\
\hline
\end{tabular}
\end{center}
Equation~\eqref{eq:dilute} reproduces the spacing to within two percent in every row. The leading logarithm lies below $L/\lambda$, in accord with the positive second term of Eq.~\eqref{eq:loglog}, so Eq.~\eqref{eq:density} overestimates the density at these values of $\delta$.

The parameter in Eq.~\eqref{eq:valid} is $\ell^2/\lambda^2=0.81$, which is not small, and the unexpanded energies \eqref{eq:tunnel} and \eqref{eq:spiral} show what premise (iv) omits at this splitting. At $Q_c$ the tunnelling energy of the commensurate state is reduced by the factor $e^{-Q_c^2\ell^2/4}=0.72$, and its exchange cost by the factor $2s(Q_c)/(\rho_EQ_c^2)=0.87$. The two reductions act in opposite directions on the balance between the commensurate state and a uniform phase. In the functional \eqref{eq:PT} these two states have equal energy at $Q=\sqrt2/\lambda$, or $Q\ell=1.27$. Without the expansion the condition is $s(Q)=te^{-Q^2\ell^2/4}$, with the solution $Q\ell=1.15$, which is lower by 9.4 percent. The angle $\theta_c=46.1^\circ$ and the tabulated spacings are accordingly the leading-order values in $\ell/\lambda$, those of the functional \eqref{eq:PT} with the coefficients \eqref{eq:tunnel} and \eqref{eq:rho}.